# Ranking slip systems in coherent cubic films by critical thickness: test program

```python
"""
Ranking of slip systems in a coherent cubic film by critical thickness.

Result under test: for film normal n, slip-plane normal p, Burgers vector b,
  line direction      xi = n x p / sin(phi)
  Schmid factor       S  = |p.n| |b.n| / |b|          (p, n unit vectors)
  relieving component bm = |b.m|, m = xi x n,  bm = |b| S / sin(phi)
  critical thickness  h  = L ln(alpha h/|b|),  L = K/(sigma bm)
  line-energy factor  K  = mu (b^2 - nu (b.xi)^2) / (4 pi (1-nu))
sigma is the biaxial film stress, phi the angle of slip plane and interface,
alpha the core-cutoff parameter. For a general stress tensor the drive per
unit thickness is |b.stress.m|. Units: nm, GPa; 1 GPa nm = 1 J/m^2.
"""
import itertools
import math
import numpy as np
from scipy.constants import e as electron_charge
from scipy.optimize import brentq
from scipy.special import lambertw

# ---------- crystal symmetry and enumeration ----------
OPERATIONS = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), dtype=int)
        for row in range(3):
            R[row, perm[row]] = signs[row]
        OPERATIONS.append(R)


def unsigned(v):
    t = tuple(int(c) for c in v)
    first = next((c for c in t if c != 0), 1)
    return t if first > 0 else tuple(-c for c in t)


def transform(R, system):
    return unsigned(R @ np.array(system[0])), unsigned(R @ np.array(system[1]))


def slip_family(plane, direction):
    return sorted({transform(R, (plane, direction)) for R in OPERATIONS})


def stabilizer(n):
    return [R for R in OPERATIONS if np.array_equal(R @ np.array(n), n)]


def symmetry_classes(n, systems):
    left, result = set(systems), []
    while left:
        seed = max(left)
        orbit = {transform(R, seed) for R in stabilizer(n)}
        result.append(sorted(orbit, reverse=True))
        left -= orbit
    return result


# ---------- geometry ----------
def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


def frame(n, plane):
    """Line direction xi, in-plane normal m to it, and sin(phi)."""
    nh, ph = unit(n), unit(plane)
    c = np.cross(nh, ph)
    s = np.linalg.norm(c)
    if s < 1e-10:
        return None, None, 0.0
    xi = c / s
    return xi, np.cross(xi, nh), s


def geometry(n, system):
    """Schmid factor, bm/|b| and |b.xi|/|b|."""
    plane, direction = system
    bh = unit(direction)
    schmid = abs(unit(plane) @ unit(n)) * abs(bh @ unit(n))
    xi, m, s = frame(n, plane)
    if xi is None:
        return schmid, 0.0, 0.0
    return schmid, abs(bh @ m), abs(bh @ xi)


# ---------- elasticity ----------
def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    C = c12 * np.einsum('ij,kl->ijkl', d, d)
    C += c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for a in range(3):
        C[a, a, a, a] += c11 - c12 - 2 * c44
    return C


def film_state(C, n, inplane_strain):
    """Stress and energy density with a traction-free surface."""
    nh = unit(n)
    s0 = np.einsum('ijkl,kl->ij', C, inplane_strain)
    Q = np.einsum('j,ijkl,l->ik', nh, C, nh)
    d = -np.linalg.solve(Q, s0 @ nh)
    strain = inplane_strain + 0.5 * (np.outer(d, nh) + np.outer(nh, d))
    stress = np.einsum('ijkl,kl->ij', C, strain)
    return stress, 0.5 * np.sum(stress * strain)


def biaxial_strain(n, eps):
    return eps * (np.eye(3) - np.outer(unit(n), unit(n)))


def line_factor_integral(C, xi, b, points=120):
    """Energy factor of a straight dislocation in any elastic medium."""
    trial = np.eye(3)[np.argmin(np.abs(xi))]
    u = unit(np.cross(xi, trial))
    v = np.cross(xi, u)
    total = np.zeros((3, 3))
    for w in 2 * np.pi * np.arange(points) / points:
        p = np.cos(w) * u + np.sin(w) * v
        q = -np.sin(w) * u + np.cos(w) * v
        Cp = np.tensordot(p, C, axes=(0, 0))
        Cq = np.tensordot(q, C, axes=(0, 0))
        pp, pq, qp, qq = Cp @ p, Cp @ q, Cq @ p, Cq @ q
        total += pp - pq @ np.linalg.solve(qq, qp)
    return b @ total @ b / (4 * np.pi * points)


def critical_thickness(L, b, alpha):
    if not np.isfinite(L):
        return np.inf
    if alpha * L / b < math.e:
        return np.nan
    return float(-L * lambertw(-b / (alpha * L), -1).real)


# ---------- inputs: rough typical values for Ni ----------
a_film = 0.352
c11, c12, c44 = 247.0, 147.0, 125.0
misfit = 0.005
alpha = math.e
surface_energy = 2.0
fault_energy = 0.12
friction = 0.01
expansion_difference = 0.7e-6
temperature_change = 300.0

b_len = a_film / math.sqrt(2)
bulk = (c11 + 2 * c12) / 3
mu_voigt = (c11 - c12 + 3 * c44) / 5
mu_reuss = 5 * (c11 - c12) * c44 / (4 * c44 + 3 * (c11 - c12))
mu = 0.5 * (mu_voigt + mu_reuss)
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
biaxial_modulus = 2 * mu * (1 + nu) / (1 - nu)
sigma = biaxial_modulus * misfit
C_cubic = cubic_tensor(c11, c12, c44)
lame = bulk - 2 * mu / 3
C_iso = cubic_tensor(lame + 2 * mu, lame, mu)
fcc = slip_family((1, 1, 1), (1, -1, 0))


def line_factor(screw_fraction):
    return mu * b_len**2 * (1 - nu * screw_fraction**2) / (4 * np.pi * (1 - nu))


def cubic_drive_and_factor(n, system):
    xi, m, s = frame(n, system[0])
    if xi is None:
        return 0.0, np.nan
    b = b_len * unit(system[1])
    stress, _ = film_state(C_cubic, n, biaxial_strain(n, misfit))
    return abs(b @ stress @ m), line_factor_integral(C_cubic, xi, b)


def analyse(n):
    rows = []
    for orbit in symmetry_classes(n, fcc):
        S, bm, bs = geometry(n, orbit[0])
        K = line_factor(bs)
        L = K / (sigma * bm * b_len) if bm > 1e-9 else np.inf
        drive, K_cubic = cubic_drive_and_factor(n, orbit[0])
        L_cubic = K_cubic / drive if drive > 1e-9 else np.inf
        rows.append(dict(system=orbit[0], orbit=orbit, S=S, bm=bm, bs=bs, K=K,
                         L=L, h=critical_thickness(L, b_len, alpha),
                         h_cubic=critical_thickness(L_cubic, b_len, alpha)))
    return sorted(rows, key=lambda r: r['h'])


# ---------- test: enumeration and number of classes ----------
def brute_family(plane, direction):
    def members(v):
        size = max(abs(c) for c in v)
        key = sorted(abs(c) for c in v)
        grid = itertools.product(range(-size, size + 1), repeat=3)
        return {unsigned(w) for w in grid if sorted(abs(c) for c in w) == key}
    return sorted((p, d) for p in members(plane) for d in members(direction)
                  if np.dot(p, d) == 0)


for plane, direction in [((1, 1, 1), (1, -1, 0)), ((1, 1, 0), (1, -1, 0)),
                         ((1, 1, 0), (1, -1, 1)), ((1, 1, 2), (1, 1, -1))]:
    assert slip_family(plane, direction) == brute_family(plane, direction)

tilted = (20, 20, 21)
orientations = [(0, 0, 1), (0, 1, 1), (1, 1, 1), (1, 1, 3), (1, 2, 3), tilted]
for n in orientations:
    group = stabilizer(n)
    fixed = sum(transform(R, s) == s for R in group for s in fcc)
    assert fixed % len(group) == 0
    assert fixed // len(group) == len(symmetry_classes(n, fcc))

# ---------- test: stress, resolved shear, drive, line factor ----------
for n in orientations:
    stress, _ = film_state(C_iso, n, biaxial_strain(n, misfit))
    expected = sigma * (np.eye(3) - np.outer(unit(n), unit(n)))
    assert np.allclose(stress, expected, atol=1e-10)
    for system in fcc:
        S, bm, bs = geometry(n, system)
        shear = abs(unit(system[0]) @ stress @ unit(system[1]))
        assert abs(shear - sigma * S) < 1e-10
        xi, m, s = frame(n, system[0])
        if xi is not None:
            assert abs(bm * s - S) < 1e-10

# energy released per added line, by finite differences of the film energy
for C in (C_iso, C_cubic):
    for n in [(0, 1, 1), (1, 1, 3), (1, 2, 3)]:
        E0 = biaxial_strain(n, misfit)
        stress, _ = film_state(C, n, E0)
        for system in fcc:
            xi, m, s = frame(n, system[0])
            b = b_len * unit(system[1])
            b_par = b - (b @ unit(n)) * unit(n)
            relief = 0.5 * (np.outer(b_par, m) + np.outer(m, b_par))
            step = 1e-3
            up = film_state(C, n, E0 - step * relief)[1]
            down = film_state(C, n, E0 + step * relief)[1]
            released = -(up - down) / (2 * step)
            assert abs(released - b @ stress @ m) < 1e-8
            swept = b @ stress @ unit(system[0]) / s
            assert abs(released - swept) < 1e-8
            if C is C_iso:
                bm = geometry(n, system)[1]
                assert abs(abs(released) - sigma * bm * b_len) < 1e-8

for system in fcc:
    xi, m, s = frame((1, 2, 3), system[0])
    numeric = line_factor_integral(C_iso, xi, b_len * unit(system[1]))
    assert abs(numeric / line_factor(geometry((1, 2, 3), system)[2]) - 1) < 1e-8


# ---------- test: image force of an edge dislocation below a surface ----------
def edge_stress(x, y, b):
    size = np.linalg.norm(b)
    e1 = b / size
    axes = np.array([e1, [-e1[1], e1[0]]])
    X, Y = axes @ np.array([x, y])
    D = mu * size / (2 * np.pi * (1 - nu)) / (X * X + Y * Y)**2
    local = D * np.array([[-Y * (3 * X * X + Y * Y), X * (X * X - Y * Y)],
                          [X * (X * X - Y * Y), Y * (X * X - Y * Y)]])
    return axes.T @ local @ axes


def image_force(depth, b, points=400):
    stress = np.zeros((2, 2))
    for t in -np.pi / 2 + np.pi * (np.arange(points) + 0.5) / points:
        x = depth * np.tan(t)
        width = depth / np.cos(t)**2 * np.pi / points
        traction = -edge_stress(x, depth, b)[:, 1]
        r = np.array([-x, -depth])
        dist = np.linalg.norm(r)
        r = r / dist
        stress -= 2 / np.pi * (traction @ r) / dist * np.outer(r, r) * width
    v = stress @ b
    return np.array([v[1], -v[0]])


for angle in (0.0, 0.6, 1.3):
    for depth in (3.0, 12.0):
        b2 = b_len * np.array([np.cos(angle), np.sin(angle)])
        force = image_force(depth, b2)
        assert abs(force[1] * depth / line_factor(0.0) - 1) < 1e-6
        assert abs(force[0] * depth / line_factor(0.0)) < 1e-6

# ---------- test: critical thickness and ranking ----------
results = {n: analyse(n) for n in orientations}
rows = results[(1, 1, 3)]
driven = [r for r in rows if r['bm'] > 1e-9]
driven.sort(key=lambda r: (1 - nu * r['bs']**2) / r['bm'])
for eps in (0.002, 0.004, 0.006):
    for cut in (1.0, alpha, 4.0):
        heights = []
        for r in driven:
            L = r['K'] / (biaxial_modulus * eps * r['bm'] * b_len)
            root = brentq(lambda h: h - L * np.log(cut * h / b_len),
                          L, 1000 * L, xtol=1e-12)
            assert abs(root / critical_thickness(L, b_len, cut) - 1) < 1e-8
            heights.append(root)
        assert all(q >= p * (1 - 1e-9) for p, q in zip(heights, heights[1:]))

best = rows[0]
top_schmid = max(rows, key=lambda r: r['S'])
assert top_schmid['S'] > best['S'] + 0.01
assert top_schmid['h'] > 1.1 * best['h']

# members of one class agree even with cubic elasticity
for r in rows:
    values = [cubic_drive_and_factor((1, 1, 3), s) for s in r['orbit']]
    assert np.allclose(values, values[0], atol=1e-8)

# distinct classes may coincide in the isotropic model only
pairs = [(p, q) for p, q in itertools.combinations(driven, 2)
         if abs(p['h'] / q['h'] - 1) < 1e-8]
assert len(pairs) == 1
assert abs(pairs[0][0]['h_cubic'] / pairs[0][1]['h_cubic'] - 1) > 0.01

# a perpendicular slip plane is driven only by unequal in-plane stresses
upright = [r for r in results[(0, 1, 1)]
           if np.dot(r['system'][0], (0, 1, 1)) == 0 and np.isfinite(r['h_cubic'])]
assert upright and all(np.isinf(r['h']) for r in upright)

for n in orientations:
    by_cubic = min(results[n], key=lambda r: r['h_cubic'])
    assert by_cubic['system'] == results[n][0]['system']

rocksalt = slip_family((1, 1, 0), (1, -1, 0))
rock_111 = max(geometry((1, 1, 1), s)[0] for s in rocksalt)
rock_001 = max(geometry((0, 0, 1), s)[0] for s in rocksalt)
assert rock_111 < 1e-12 and rock_001 > 0.4

# ---------- neglected effects for the best system of the (113) film ----------
L_best, K_best = best['L'], best['K']
h_core = [critical_thickness(L_best, b_len, c) for c in (1.0, 4.0)]
step_height = b_len * abs(unit(best['system'][1]) @ unit((1, 1, 3)))
step_cost = surface_energy * step_height
h_step = critical_thickness(L_best, b_len, alpha * np.exp(step_cost / K_best))
assert abs(h_step * K_best / L_best
           - K_best * np.log(alpha * h_step / b_len) - step_cost) < 1e-8
h_friction = critical_thickness(
    L_best / (1 - friction / (sigma * best['S'])), b_len, alpha)
thermal_strain = expansion_difference * temperature_change
h_thermal = [critical_thickness(L_best * misfit / (misfit + s * thermal_strain),
                                b_len, alpha) for s in (1, -1)]
partials = slip_family((1, 1, 1), (1, 1, -2))
fault_ratio = max(sigma * a_film / math.sqrt(6) * geometry((1, 1, 3), s)[0]
                  for s in partials) / fault_energy
assert fault_ratio < 1
misfit_limit = misfit * alpha * L_best / (b_len * math.e)

vicinal = results[tilted][0]
tilt = math.degrees(math.acos(unit(tilted) @ unit((1, 1, 1))))
assert vicinal['S'] < 0.05 and vicinal['bm'] > 0.8
assert sigma * vicinal['S'] > friction
h_vicinal_friction = critical_thickness(
    vicinal['L'] / (1 - friction / (sigma * vicinal['S'])), b_len, alpha)
blocked_tilt = math.degrees(0.5 * math.asin(
    2 * friction / (sigma * math.cos(math.radians(30)))))


# ---------- output ----------
def idx(v):
    return ' '.join(str(c) for c in v)


def thick(h):
    return 'none' if np.isinf(h) else f'{h:.1f}'


def line_indices(n, plane):
    c = np.cross(n, plane)
    g = math.gcd(*(int(abs(x)) for x in c))
    return 'undefined' if g == 0 else idx(unsigned(c // g))


print('INPUTS (rough typical values for Ni)')
print(f'lattice parameter {a_film:.3f} nm; misfit {100*misfit:.2f} %')
print(f'C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa')
print(f'cutoff alpha {alpha:.3f}; friction stress {friction:.3f} GPa')
print(f'surface, fault energy {surface_energy:.1f}, {fault_energy:.2f} J/m^2')
print(f'expansion difference {expansion_difference:.1e} 1/K')
print(f'temperature change {temperature_change:.0f} K')
print('DERIVED')
print(f'Burgers length {b_len:.4f} nm')
print(f'Hill shear modulus {mu:.1f} GPa; Poisson ratio {nu:.3f}')
print(f'biaxial modulus {biaxial_modulus:.1f} GPa; stress {sigma:.3f} GPa')
print(f'slip systems in family: {len(fcc)}')
print('FILM (113): plane | b | line | count | S | bm/b | h iso | h cubic (nm)')
for r in rows:
    p, d = r['system']
    print(f"{idx(p)} | {idx(d)} | {line_indices((1, 1, 3), p)} | "
          f"{len(r['orbit'])} | {r['S']:.3f} | {r['bm']:.3f} | "
          f"{thick(r['h'])} | {thick(r['h_cubic'])}")
print('BEST (113) SYSTEM')
eV_per_nm = 1e-18 / electron_charge
print(f"screw fraction {best['bs']:.3f}; K {K_best*eV_per_nm:.2f} eV/nm")
print(f"length L {L_best:.3f} nm; resolved shear {sigma*best['S']:.3f} GPa")
print(f'largest misfit with a root {100*misfit_limit:.2f} %')
print('BEST BY FILM: n | classes | plane | b | S | bm/b | h iso | h cubic (nm)')
for n in orientations:
    r = results[n][0]
    print(f"{idx(n)} | {len(results[n])} | {idx(r['system'][0])} | "
          f"{idx(r['system'][1])} | {r['S']:.3f} | {r['bm']:.3f} | "
          f"{thick(r['h'])} | {thick(r['h_cubic'])}")
print('SPECIAL LIMITS')
r = min(upright, key=lambda q: q['h_cubic'])
print(f"(011) film, upright plane {idx(r['system'][0])}, b {idx(r['system'][1])}:")
print(f"  h iso {thick(r['h'])}, h cubic {thick(r['h_cubic'])} nm")
print(f'{{110}}<110> slip: largest S (001) {rock_001:.3f}, (111) {rock_111:.3f}')
print(f'tilted film, isotropic model: {tilt:.2f} deg from (111)')
print(f"  shear {sigma*vicinal['S']:.4f} GPa; h with friction "
      f'{h_vicinal_friction:.1f} nm')
print(f'  friction blocks this slip below tilt {blocked_tilt:.2f} deg')
print('NEGLECTED EFFECTS, best (113) system')
print(f'h for alpha 1 and 4: {h_core[0]:.1f}, {h_core[1]:.1f} nm')
print(f'step height {step_height:.3f} nm; h with step energy from height alone {h_step:.1f} nm')
print(f'h with lattice friction {h_friction:.2f} nm (without {best["h"]:.2f})')
print(f'thermal strain {100*thermal_strain:.3f} %; '
      f'h if added, subtracted: {h_thermal[0]:.2f}, {h_thermal[1]:.2f} nm')
print(f'lone partial: largest drive / fault cost {fault_ratio:.2f}')
print('finished without a failed check')
```

Output:

```
INPUTS (rough typical values for Ni)
lattice parameter 0.352 nm; misfit 0.50 %
C11, C12, C44 = 247, 147, 125 GPa
cutoff alpha 2.718; friction stress 0.010 GPa
surface, fault energy 2.0, 0.12 J/m^2
expansion difference 7.0e-07 1/K
temperature change 300 K
DERIVED
Burgers length 0.2489 nm
Hill shear modulus 86.6 GPa; Poisson ratio 0.293
biaxial modulus 316.7 GPa; stress 1.583 GPa
slip systems in family: 12
FILM (113): plane | b | line | count | S | bm/b | h iso | h cubic (nm)
1 1 1 | 1 0 -1 | 1 -1 0 | 2 | 0.371 | 0.754 | 8.5 | 8.9
1 -1 1 | 0 1 1 | 2 1 -1 | 2 | 0.445 | 0.522 | 14.9 | 19.6
1 -1 1 | 1 0 -1 | 2 1 -1 | 2 | 0.223 | 0.261 | 25.8 | 40.9
1 -1 1 | 1 1 0 | 2 1 -1 | 2 | 0.223 | 0.261 | 25.8 | 25.7
1 1 -1 | 1 0 1 | 1 -1 0 | 2 | 0.148 | 0.151 | 61.3 | 63.8
1 1 1 | 1 -1 0 | 1 -1 0 | 1 | 0.000 | 0.000 | none | none
1 1 -1 | 1 -1 0 | 1 -1 0 | 1 | 0.000 | 0.000 | none | none
BEST (113) SYSTEM
screw fraction 0.500; K 3.49 eV/nm
length L 1.883 nm; resolved shear 0.588 GPa
largest misfit with a root 3.78 %
BEST BY FILM: n | classes | plane | b | S | bm/b | h iso | h cubic (nm)
0 0 1 | 2 | 1 1 1 | 1 0 -1 | 0.408 | 0.500 | 14.3 | 22.6
0 1 1 | 4 | 1 1 1 | 1 0 -1 | 0.408 | 0.707 | 9.3 | 10.2
1 1 1 | 3 | 1 1 -1 | 1 0 1 | 0.272 | 0.289 | 28.2 | 21.9
1 1 3 | 7 | 1 1 1 | 1 0 -1 | 0.371 | 0.754 | 8.5 | 8.9
1 2 3 | 12 | 1 1 1 | 1 0 -1 | 0.350 | 0.926 | 7.2 | 6.9
20 20 21 | 7 | 1 1 1 | 1 0 -1 | 0.020 | 0.866 | 7.1 | 5.4
SPECIAL LIMITS
(011) film, upright plane 1 1 -1, b 1 0 1:
  h iso none, h cubic 43.6 nm
{110}<110> slip: largest S (001) 0.500, (111) 0.000
tilted film, isotropic model: 1.33 deg from (111)
  shear 0.0318 GPa; h with friction 11.6 nm
  friction blocks this slip below tilt 0.42 deg
NEGLECTED EFFECTS, best (113) system
h for alpha 1 and 4: 6.0, 9.5 nm
step height 0.106 nm; h with step energy from height alone 9.4 nm
h with lattice friction 8.73 nm (without 8.54)
thermal strain 0.021 %; h if added, subtracted: 8.10, 9.02 nm
lone partial: largest drive / fault cost 0.81
finished without a failed check
```
